**Phase-locked macrospin states in a rotating field**

The program tests the quartic for the axial magnetization `u` of a uniaxial macrospin at rest in the frame of a circularly polarized drive. Here `k` is the anisotropy sign, `h0` the static axial field, `b` the rotating field, `w` the drive frequency and `alpha` the damping, with `d = w - h0` and `q = alpha*w`; fields are in units of the anisotropy field. It asserts that states rebuilt from the roots are at rest in the implicit Gilbert equation, and that stationary states found by a separate search satisfy the quartic. It also asserts the stability formulas against finite-difference Jacobians, the exceptional equatorial case, the fold fields, and the motion near one stable state and one saddle. For a 30 nm dot with a 0.5 T anisotropy field, driven by 20 mT at 10 GHz, the output shows three stable states and one saddle. At that frequency, with the damping of 0.02 and the free-electron `gamma` used here, four states exist between 5.00 and 45.3 mT. The output also sizes exchange, demagnetizing, anisotropy and polarization effects that the quartic leaves out. For thermal motion it gives the static barrier and the spread near the axis. The printed quasi-energy differences are not escape barriers of the driven states, because damping acts on the motion in the laboratory frame. They even rank the states wrongly: state 2 has the larger difference but is less stable against thermal escape than state 4.

## Numerical verification

```python
"""
Phase-locked states of a damped uniaxial macrospin in a rotating field.
Result under test: u = m_z of every state at rest in the corotating frame obeys
 (k^2+q^2)u^4 - 2k d u^3 + (b^2+d^2-k^2-q^2)u^2 + 2k d u - d^2 = 0,
with d = w - h0 and q = alpha*w.
Fields are in units of the anisotropy field |B_K|, time in 1/(gamma |B_K|).
k = +1 easy axis, -1 easy plane; h0 static axial field; b rotating field;
w angular frequency of the drive; alpha Gilbert damping.
A parameter set is the tuple (k, h0, w, b, alpha).
The equation of motion is dm/dt = -m x h + alpha m x dm/dt.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import root, minimize_scalar
from scipy.special import jn_zeros, jnp_zeros


def lab_velocity(m, t, par, k2=0.0, inplane=0.0, counter=0.0, added=(0, 0, 0)):
    """Solve the implicit Gilbert equation for dm/dt in the laboratory."""
    k, h0, w, b, a = par
    x, y, z = m
    c, s = np.cos(w * t), np.sin(w * t)
    hx = (b + counter) * c + inplane * x + added[0]
    hy = (b - counter) * s + added[1]
    hz = h0 + k * z + k2 * z * (1 - z * z) + added[2]
    torque = np.array([z * hy - y * hz, x * hz - z * hx, y * hx - x * hy])
    matrix = np.array([[1, a * z, -a * y], [-a * z, 1, a * x],
                       [a * y, -a * x, 1]])
    return np.linalg.solve(matrix, torque)


def rotating_velocity(n, par, **extra):
    """Velocity seen in the corotating frame (frames coincide at t = 0)."""
    w = par[2]
    return lab_velocity(n, 0.0, par, **extra) - w * np.array([-n[1], n[0], 0.0])


def quartic(par):
    k, h0, w, b, a = par
    d, q = w - h0, a * w
    return np.array([k*k + q*q, -2*k*d, b*b + d*d - k*k - q*q, 2*k*d, -d*d])


def real_roots(par):
    r = np.roots(quartic(par))
    return np.sort(r[np.abs(r.imag) < 1e-9].real)


def state_from_root(u, par):
    k, h0, w, b, a = par
    s2 = 1 - u * u
    return np.array([s2 * (k*u - w + h0) / (b*u), -a * w * s2 / b, u])


def tangent_frame(theta, phi):
    ct, st, cp, sp = np.cos(theta), np.sin(theta), np.cos(phi), np.sin(phi)
    return (np.array([st*cp, st*sp, ct]), np.array([ct*cp, ct*sp, -st]),
            np.array([-sp, cp, 0.0]))


def jacobian(n, par, stiffness=0.0):
    """Finite-difference linearization; stiffness opposes nonuniform tilts."""
    _, e1, e2 = tangent_frame(np.arccos(n[2]), np.arctan2(n[1], n[0]))
    step, jac = 1e-5, np.zeros((2, 2))
    for j, e in enumerate((e1, e2)):
        v = []
        for sign in (1, -1):
            p = n + sign * step * e
            p = p / np.linalg.norm(p)
            v.append(rotating_velocity(p, par, added=-stiffness * (p - n)))
        dv = (v[0] - v[1]) / (2 * step)
        jac[:, j] = e1 @ dv, e2 @ dv
    return jac


def det_trace_formula(u, par, stiffness=0.0):
    k, h0, w, b, a = par
    s2, lam = 1 - u*u, (k*u - w + h0) / u + stiffness
    det = (lam * (lam - k*s2) + (a*w*u)**2) / (1 + a*a)
    trace = -a * (2*lam - k*s2 + 2*w*u) / (1 + a*a)
    return det, trace


def find_stationary(par, theta, phi, **extra):
    """Search for rest directly in the equation of motion."""
    def residual(angles):
        n, e1, e2 = tangent_frame(*angles)
        v = rotating_velocity(n, par, **extra)
        return [e1 @ v, e2 @ v]
    sol = root(residual, [theta, phi], tol=1e-13)
    return tangent_frame(*sol.x)[0], np.max(np.abs(sol.fun))


def trajectory(start, par, t_end, t_keep, **extra):
    times = np.linspace(t_end - t_keep, t_end, 1500)
    sol = solve_ivp(lambda t, m: lab_velocity(m, t, par, **extra), (0, t_end),
                    start, method="DOP853", rtol=1e-8, atol=1e-10, t_eval=times)
    assert sol.success
    return times, sol.y


# --- random parameters: states, counting, stability ---
rng = np.random.default_rng(7)
counts, found = set(), 0
for trial in range(200):
    par = (rng.choice([-1.0, 1.0]), rng.uniform(-0.5, 0.5),
           rng.uniform(-1.5, 1.5), rng.uniform(0.05, 1.0),
           rng.uniform(0.01, 0.4))
    us = real_roots(par)
    counts.add(len(us))
    assert np.all(np.abs(us) < 1)
    assert np.sum(us > 0) % 2 == 1 and np.sum(us < 0) % 2 == 1
    for u in us:
        n = state_from_root(u, par)
        assert abs(np.linalg.norm(n) - 1) < 1e-7
        assert np.max(np.abs(rotating_velocity(n, par))) < 1e-7
        jac = jacobian(n, par)
        det, trace = det_trace_formula(u, par)
        num_det = np.linalg.det(jac)
        assert abs(num_det - det) < 1e-6 * (1 + abs(det))
        assert abs(np.trace(jac) - trace) < 1e-6 * (1 + abs(trace))
        slope = np.polyval(np.polyder(quartic(par)), u)
        assert abs(slope - 2*u*(1 + par[4]**2)*num_det) < 1e-5*(1 + abs(slope))
    if trial < 20:
        for _ in range(20):
            n, err = find_stationary(par, np.arccos(rng.uniform(-1, 1)),
                                     rng.uniform(-np.pi, np.pi))
            if err < 1e-11:
                found += 1
                assert abs(np.polyval(quartic(par), n[2])) < 1e-8
assert counts == {2, 4} and found > 100

# --- equatorial exception, static field exactly at the drive frequency ---
alpha_t, w_t = 0.3, 0.5
q_t = alpha_t * w_t
strong = (1.0, w_t, w_t, 0.25, alpha_t)
for sign in (1, -1):
    ny = -q_t / strong[3]
    n = np.array([sign * np.sqrt(1 - ny * ny), ny, 0.0])
    assert np.max(np.abs(rotating_velocity(n, strong))) < 1e-12
weak = (1.0, w_t, w_t, 0.10, alpha_t)
speeds = [np.linalg.norm(rotating_velocity(np.array([np.cos(p), np.sin(p), 0.0]),
          weak)) for p in np.linspace(0, 2*np.pi, 721)]
assert abs(min(speeds) - (q_t - weak[3]) / np.sqrt(1 + alpha_t**2)) < 1e-5


# --- folds for an easy axis and 0 < d < 1 ---
def folds(par):
    k, h0, w, b, a = par
    d, q = w - h0, a * w

    def drive_sq(u):
        return (1 - u*u) * ((k*u - d)**2 + (q*u)**2) / u**2
    top = minimize_scalar(lambda u: -drive_sq(u), bounds=(d, 1),
                          method="bounded", options={"xatol": 1e-11})
    low = minimize_scalar(drive_sq, bounds=(0.05, top.x),
                          method="bounded", options={"xatol": 1e-11})
    return np.sqrt(low.fun), low.x, np.sqrt(-top.fun), top.x


for d in (0.3, 0.5, 0.8):
    upper = folds((1.0, 0.0, d, 0.1, 1e-6))[2]
    assert abs(upper**(2/3) + d**(2/3) - 1) < 1e-7

# --- worked example: rough Co/Ni multilayer dot ---
B_K, Ms, alpha, A_ex = 0.5, 6.5e5, 0.02, 1.0e-11
diameter, thick, T = 30e-9, 10e-9, 300.0
B_1, freq = 0.020, 10e9
gamma = const.physical_constants["electron gyromag. ratio"][0]
rate_unit = gamma * B_K
w = 2 * np.pi * freq / rate_unit
par = (1.0, 0.0, w, B_1 / B_K, alpha)
us = real_roots(par)
assert len(us) == 4
states = [state_from_root(u, par) for u in us]
b_low, u_low, b_up, u_up = folds(par)
for b_fold, inside in ((b_low, 1.01), (b_up, 0.99)):
    assert len(real_roots((1.0, 0.0, w, b_fold * inside, alpha))) == 4
    assert len(real_roots((1.0, 0.0, w, b_fold * (2 - inside), alpha))) == 2

print(f"anisotropy field {B_K:.3f} T; drive {B_1*1e3:.1f} mT at {freq/1e9:.1f} GHz")
print(f"damping {alpha:.3f} (1); magnetization {Ms/1e3:.0f} kA/m")
print(f"diameter {diameter*1e9:.0f} nm; thickness {thick*1e9:.0f} nm")
print(f"exchange stiffness {A_ex*1e12:.1f} pJ/m; temperature {T:.0f} K")
print(f"gamma {gamma:.5e} rad/(s T); gamma*B_K/2pi {rate_unit/2/np.pi/1e9:.4f} GHz")
print(f"time unit 1/(gamma B_K) {1e12/rate_unit:.3f} ps")
print(f"w = d {w:.6f}; b {par[3]:.6f}; alpha*w {alpha*w:.6f} (dimensionless)")
print("quartic coefficients, u^4 to u^0 (1): "
      + " ".join(f"{c:.6f}" for c in quartic(par)))
stable = []
for i, (u, n) in enumerate(zip(us, states), 1):
    eig = np.linalg.eigvals(jacobian(n, par))
    det, trace = det_trace_formula(u, par)
    stable.append(bool(np.max(eig.real) < 0))
    assert stable[-1] == (det > 0 and trace < 0)
    kind = "stable" if stable[-1] else ("saddle" if det < 0 else "unstable")
    print(f"state {i}: u {u:.6f}; cone {np.degrees(np.arccos(u)):.3f} deg; "
          f"phase {np.degrees(np.arctan2(n[1], n[0])):.3f} deg; {kind}")
    print(f"  n_x {n[0]:.6f}; n_y {n[1]:.6f}; det J {det:.6f}; tr J {trace:.6f}")
    print(f"  largest growth rate {np.max(eig.real)*rate_unit/1e9:.4f} 1/ns; "
          f"oscillation {np.max(eig.imag)*rate_unit/2/np.pi/1e9:.4f} GHz")
assert stable == [True, True, False, True]
print(f"lower fold {b_low*B_K*1e3:.3f} mT at u {u_low:.5f}")
print(f"upper fold {b_up*B_K*1e3:.3f} mT at u {u_up:.5f}")
print(f"undamped astroid upper fold {(1-w**(2/3))**1.5*B_K*1e3:.3f} mT")

# laboratory motion near the large-angle stable state and near the saddle
locked, saddle, cone = states[1], states[2], states[3]


def tilted(n, angle):
    return tangent_frame(np.arccos(n[2]) + angle, np.arctan2(n[1], n[0]))[0]


times, m = trajectory(tilted(locked, 0.02), par, 2500.0, 20.0)
nx = np.cos(w*times) * m[0] + np.sin(w*times) * m[1]
ny = -np.sin(w*times) * m[0] + np.cos(w*times) * m[1]
final_error = np.max(np.abs(np.array([nx, ny, m[2]]) - locked[:, None]))
assert final_error < 1e-3
_, m = trajectory(tilted(saddle, 1e-3), par, 100.0, 100.0)
departure = np.max(np.abs(m[2] - saddle[2]))
assert departure > 0.05
print(f"state 2 tilted 0.02 rad: error after {2500e9/rate_unit:.1f} ns "
      f"{final_error:.1e} (1)")
print(f"state 3 tilted 0.001 rad: largest change of u within "
      f"{100e9/rate_unit:.2f} ns {departure:.3f} (1)")
above = (1.0, 0.0, w, 1.05 * b_up, alpha)
start = state_from_root(u_up, (1.0, 0.0, w, b_up, alpha))
_, m = trajectory(start / np.linalg.norm(start), above, 3000.0, 300.0)
print(f"drive {above[3]*B_K*1e3:.3f} mT, started at the upper fold state:")
print(f"  u over last {300e9/rate_unit:.2f} ns of {3000e9/rate_unit:.1f} ns: "
      f"{m[2].min():.4f} to {m[2].max():.4f}")
for u in real_roots(above):
    det, trace = det_trace_formula(u, above)
    print(f"  locked state there: u {u:.5f}; det J {det:.5f}; tr J {trace:.5f}")

# --- size of neglected effects ---
radius = diameter / 2
volume = np.pi * radius**2 * thick
barrier = 0.5 * Ms * B_K * volume / (const.k * T)


def quasi_energy(n):
    return -0.5 * n[2]**2 + w * n[2] - par[3] * n[0]


print(f"static barrier KV/kT {barrier:.1f} (1)")
print(f"thermal mean of 1-u^2 near the axis {1/barrier:.5f}; "
      f"driven 1-u^2 in state 4 {1-cone[2]**2:.5f} (1)")
print(f"quasi-energy, state 3 minus 4: "
      f"{2*barrier*(quasi_energy(saddle)-quasi_energy(cone)):.1f} kT")
print(f"quasi-energy, state 2 minus 3: "
      f"{2*barrier*(quasi_energy(locked)-quasi_energy(saddle)):.1f} kT")

wave = jnp_zeros(1, 1)[0] / radius
stiff = 2 * A_ex * wave**2 / (Ms * B_K)
jac = jacobian(locked, par, stiff)
det, trace = det_trace_formula(locked[2], par, stiff)
assert abs(np.linalg.det(jac) - det) < 1e-6 and abs(np.trace(jac) - trace) < 1e-6
print(f"exchange field of lowest nonuniform mode {stiff*B_K*1e3:.1f} mT; "
      f"B_K(1-u^2) in state 2 {(1-locked[2]**2)*B_K*1e3:.1f} mT")
print(f"growth rate of that mode on state 2 "
      f"{np.max(np.linalg.eigvals(jac).real)*rate_unit/1e9:.4f} 1/ns")

half = thick / 2
N_center = 1 - half / np.hypot(half, radius)
N_edge = quad(lambda p: 1 - half / np.hypot(half, 2*radius*np.cos(p)),
              -np.pi/2, np.pi/2)[0] / (2 * np.pi)
spread = const.mu_0 * Ms * (N_center - N_edge)
radial_field = 2 * A_ex * (jn_zeros(1, 1)[0] / radius)**2 / Ms
print(f"midplane axial demagnetizing factor: center {N_center:.4f}, "
      f"edge {N_edge:.4f} (1)")
print(f"demagnetizing field spread {spread*1e3:.1f} mT; exchange field of "
      f"first radial mode {radial_field*1e3:.1f} mT")

k2 = 0.05
shifted, err = find_stationary(par, np.arccos(locked[2]),
                               np.arctan2(locked[1], locked[0]), k2=k2)
assert err < 1e-9
print(f"second-order anisotropy field {k2*B_K*1e3:.1f} mT: "
      f"stationary u from {locked[2]:.5f} to {shifted[2]:.5f}")
for label, extra in (("in-plane anisotropy 5 mT", {"inplane": 0.005 / B_K}),
                     ("linear drive (equal counter-rotating part)",
                      {"counter": par[3]})):
    _, m = trajectory(locked, par, 1500.0, 150.0, **extra)
    print(f"{label}: late u {m[2].min():.4f} to {m[2].max():.4f}")
print("PASS")
```

Printed output:

```
anisotropy field 0.500 T; drive 20.0 mT at 10.0 GHz
damping 0.020 (1); magnetization 650 kA/m
diameter 30 nm; thickness 10 nm
exchange stiffness 10.0 pJ/m; temperature 300 K
gamma 1.76086e+11 rad/(s T); gamma*B_K/2pi 14.0125 GHz
time unit 1/(gamma B_K) 11.358 ps
w = d 0.713650; b 0.040000; alpha*w 0.014273 (dimensionless)
quartic coefficients, u^4 to u^0 (1): 1.000204 -1.427300 -0.489308 1.427300 -0.509296
state 1: u -0.999728; cone 178.663 deg; phase -0.477 deg; stable
  n_x 0.023338; n_y -0.000194; det J 2.935358; tr J -0.039989
  largest growth rate -1.7604 1/ns; oscillation 24.0058 GHz
state 2: u 0.678042; cone 47.309 deg; phase -164.795 deg; stable
  n_x -0.709292; n_y -0.192778; det J 0.031211; tr J -0.006447
  largest growth rate -0.2838 1/ns; oscillation 2.4751 GHz
state 3: u 0.759004; cone 40.624 deg; phase -13.434 deg; saddle
  n_x 0.633271; n_y -0.151263; det J -0.021634; tr J -0.015572
  largest growth rate 12.2825 1/ns; oscillation 0.0000 GHz
state 4: u 0.989690; cone 8.235 deg; phase -2.929 deg; stable
  n_x 0.143038; n_y -0.007320; det J 0.072243; tr J -0.038982
  largest growth rate -1.7161 1/ns; oscillation 3.7564 GHz
lower fold 4.999 mT at u 0.71380
upper fold 45.309 mT at u 0.89334
undamped astroid upper fold 45.195 mT
state 2 tilted 0.02 rad: error after 28.4 ns 2.2e-05 (1)
state 3 tilted 0.001 rad: largest change of u within 1.14 ns 0.336 (1)
drive 47.574 mT, started at the upper fold state:
  u over last 3.41 ns of 34.1 ns: 0.6016 to 0.6701
  locked state there: u -0.99846; det J 2.93412; tr J -0.04001
  locked state there: u 0.63580; det J 0.08799; tr J -0.00134
static barrier KV/kT 277.3 (1)
thermal mean of 1-u^2 near the axis 0.00361; driven 1-u^2 in state 4 0.02051 (1)
quasi-energy, state 3 minus 4: 9.7 kT
quasi-energy, state 2 minus 3: 30.0 kT
exchange field of lowest nonuniform mode 463.6 mT; B_K(1-u^2) in state 2 270.1 mT
growth rate of that mode on state 2 -1.9158 1/ns
midplane axial demagnetizing factor: center 0.6838, edge 0.3322 (1)
demagnetizing field spread 287.2 mT; exchange field of first radial mode 2007.8 mT
second-order anisotropy field 25.0 mT: stationary u from 0.67804 to 0.66108
in-plane anisotropy 5 mT: late u 0.6792 to 0.6831
linear drive (equal counter-rotating part): late u 0.6561 to 0.6995
PASS
```
